# Spin-summed Auger probability from antisymmetrised two-electron states: a program that tests the result

```python
# Result under test: for spin-independent orbitals and interaction, the Auger
# probability summed over all spins is proportional to
#     W = |D|^2 + |E|^2 + |D - E|^2,   and sum |M|^2 = 2 W.
# D = <1'2'|V|12> is the direct amplitude, E = <2'1'|V|12> the exchange one.
# 1, 2: initial electrons; 1': valence state filled; 2': energetic electron.
# F = W / (2(|D|^2+|E|^2)) is the interference factor (1 without interference).
# Example: spinless Kane bands, lengths in nm, energies in eV; D and E are
# multiplied by the crystal volume and so carry the unit eV nm^3.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import expit


def weight(direct, exchange):
    return abs(direct)**2 + abs(exchange)**2 + abs(direct - exchange)**2


# ---------- Two electrons on a few sites: full antisymmetrised vectors ----------
rng = np.random.default_rng(7)
n_site = 5
raw = rng.normal(size=(n_site, n_site)) + 1j * rng.normal(size=(n_site, n_site))
h_site = (raw + raw.conj().T) / 2
level, orbital = np.linalg.eigh(h_site)
raw = rng.uniform(size=(n_site, n_site))
v_site = (raw + raw.T) / 2
v_full = np.broadcast_to(v_site[:, None, :, None], (n_site, 2, n_site, 2)).ravel()
spin = np.eye(2)


def spin_orbital(j, s):
    return np.kron(orbital[:, j], spin[s])


def pair(a, b):
    return (np.kron(a, b) - np.kron(b, a)) / np.sqrt(2)


def state(i, j, si, sj):
    return pair(spin_orbital(i, si), spin_orbital(j, sj))


def element(final, initial):
    return np.vdot(final, v_full * initial)


def coulomb(f1, f2, i1, i2):
    left = orbital[:, f1].conj() * orbital[:, i1]
    right = orbital[:, f2].conj() * orbital[:, i2]
    return left @ v_site @ right


D0 = coulomb(2, 3, 0, 1)
E0 = coulomb(3, 2, 0, 1)
spins = list(itertools.product((0, 1), repeat=2))
channels = np.array([[element(state(2, 3, *f), state(0, 1, *i)) for i in spins]
                     for f in spins])
expected = np.array([[D0 - E0, 0, 0, 0], [0, D0, -E0, 0],
                     [0, -E0, D0, 0], [0, 0, 0, D0 - E0]])
assert np.allclose(channels, expected, atol=1e-12)
spin_sum = np.sum(abs(channels)**2)
assert np.isclose(spin_sum, 2 * weight(D0, E0), rtol=1e-11)
n_open = int(np.sum(abs(channels) > 1e-10))


def total_spin_state(i, j, sign):
    return (state(i, j, 0, 1) + sign * state(i, j, 1, 0)) / np.sqrt(2)


singlet = element(total_spin_state(2, 3, -1), total_spin_state(0, 1, -1))
triplet = element(total_spin_state(2, 3, 1), total_spin_state(0, 1, 1))
assert np.isclose(singlet, D0 + E0) and np.isclose(triplet, D0 - E0)
assert np.isclose(abs(singlet)**2 + 3 * abs(triplet)**2, spin_sum)

# Exact time evolution with a weak interaction (hbar = 1 in this block).
strength = 1e-4
h_one = np.kron(h_site, np.eye(2))
one = np.eye(2 * n_site)
h_two = np.kron(h_one, one) + np.kron(one, h_one) + strength * np.diag(v_full)
e_two, u_two = np.linalg.eigh(h_two)
mismatch = level[2] + level[3] - level[0] - level[1]
time = 2.0 / mismatch
probability = 0.0
for i in spins:
    evolved = u_two @ (np.exp(-1j * e_two * time)
                       * (u_two.conj().T @ state(0, 1, *i)))
    probability += sum(abs(np.vdot(state(2, 3, *f), evolved))**2 for f in spins)
first_order = (strength**2 * 2 * weight(D0, E0)
               * 4 * np.sin(mismatch * time / 2)**2 / mismatch**2)
# The remaining error is of relative order strength * time.
assert np.isclose(probability, first_order, rtol=3e-3)

# Every distinct initial pair once, compared with a free sum over orbitals.
occupied = [spin_orbital(j, s) for j in range(3) for s in (0, 1)]
distinct_sum = sum(abs(element(state(3, 4, *f), pair(a, b)))**2
                   for a, b in itertools.combinations(occupied, 2) for f in spins)
free_sum = sum(weight(coulomb(3, 4, i, j), coulomb(4, 3, i, j))
               for i in range(3) for j in range(3))
assert np.isclose(distinct_sum, free_sum, rtol=1e-11)

# ---------- Bloch states on a ring: factorised Coulomb element ----------
cells, points, width = 12, 6, 10.0
length = cells * points
x = np.arange(length)
images = length * np.arange(-4, 5)
v_ring = np.exp(-((x[:, None] - x[None, :])[:, :, None] + images)**2
                / (2 * width**2)).sum(axis=2)
u_cell = rng.normal(size=(4, points)) + 1j * rng.normal(size=(4, points))
u_cell /= np.linalg.norm(u_cell, axis=1)[:, None]
k_index = [3, -1, 1, 1]                       # orbitals 1, 2, 1', 2'
psi = [np.tile(u, cells) * np.exp(2j * np.pi * m * x / length) / np.sqrt(cells)
       for u, m in zip(u_cell, k_index)]
ring_direct = (psi[2].conj() * psi[0]) @ v_ring @ (psi[3].conj() * psi[1])
q_ring = 2 * np.pi * (k_index[2] - k_index[0]) / length
v_q = width * np.sqrt(2 * np.pi) * np.exp(-(q_ring * width)**2 / 2)
ring_formula = (v_q / length * np.vdot(u_cell[2], u_cell[0])
                * np.vdot(u_cell[3], u_cell[1]))
assert np.isclose(ring_direct, ring_formula, rtol=1e-7, atol=1e-12)

# Radial Fourier integral of exp(-lambda r)/(4 pi r).
lam_test, q_test = 0.4, 1.5
radial = quad(lambda r: np.exp(-lam_test * r), 0, np.inf,
              weight='sin', wvar=q_test)[0] / q_test
assert np.isclose(radial, 1 / (q_test**2 + lam_test**2), rtol=1e-6)

# ---------- Rough parameters of a 1.55 micrometre laser layer ----------
gap, mass_e, mass_h, eps_r = 0.80, 0.045, 0.45, 12.0
density_cm3, temp, temp_hot = 2.0e18, 300.0, 350.0
split_off, lattice, mass_h_alt = 0.35, 0.59, 0.60
kinetic = const.hbar**2 / (2 * const.m_e) / const.e * 1e18      # eV nm^2
coul = const.e / const.epsilon_0 * 1e9                       # eV nm
p_kane = np.sqrt(gap * kinetic / mass_e)                       # eV nm


def e_cond(k):
    return gap / 2 + np.sqrt(gap**2 / 4 + (p_kane * k)**2)


def s_and_p(k):
    ratio = p_kane * k / e_cond(k)
    s_part = 1 / np.sqrt(1 + ratio**2)
    return s_part, ratio * s_part


def cond_overlap(ka, kb):
    na, nb = np.linalg.norm(ka), np.linalg.norm(kb)
    (sa, pa), (sb, pb) = s_and_p(na), s_and_p(nb)
    return sa * sb + pa * pb * (ka @ kb) / (na * nb)


def heavy_overlap(k_heavy, k):
    transverse = np.cross(k_heavy, [0, 0, 1.0]) / np.linalg.norm(k_heavy)
    n = np.linalg.norm(k)
    return s_and_p(n)[1] * (transverse @ k) / n


def collision(k1, k2, m_hole=mass_h, lam2=0.0):
    e_start = e_cond(np.linalg.norm(k1)) + e_cond(np.linalg.norm(k2))

    def balance(kx):
        k_h = k1 + k2 - np.array([kx, 0, 0])
        return e_cond(kx) - e_start - kinetic / m_hole * (k_h @ k_h)

    k_fast = np.array([brentq(balance, 0.5, 3.0, xtol=1e-13), 0, 0])
    k_h = k1 + k2 - k_fast
    q_d, q_e = np.linalg.norm(k_h - k1), np.linalg.norm(k_h - k2)
    v_d = coul / eps_r / (q_d**2 + lam2)
    v_e = coul / eps_r / (q_e**2 + lam2)
    direct = v_d * heavy_overlap(k_h, k1) * cond_overlap(k_fast, k2)
    exchange = v_e * cond_overlap(k_fast, k1) * heavy_overlap(k_h, k2)
    return dict(k_fast=k_fast, k_h=k_h, q_d=q_d, q_e=q_e, v_d=v_d, v_e=v_e,
                D=direct, E=exchange, W=weight(direct, exchange),
                e_hole=kinetic / m_hole * (k_h @ k_h),
                e_fast=e_cond(k_fast[0]))


def interference(c):
    return c['W'] / (2 * (c['D']**2 + c['E']**2))


# ---------- Eight-band spinors: test at zero splitting, size at finite ----------
pauli = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
ang = np.zeros((3, 4, 4), complex)
for i, j, k in itertools.permutations(range(3)):
    ang[i, j + 1, k + 1] = -1j * np.linalg.det(np.eye(3)[[i, j, k]])
p_projector = np.kron(np.diag([0, 1, 1, 1]), np.eye(2))
l_sigma = sum(np.kron(ang[i], pauli[i]) for i in range(3))


def spinor_bands(k, splitting):
    h = np.zeros((4, 4), complex)
    h[0, 0] = gap
    h[0, 1:] = 1j * p_kane * k
    h[1:, 0] = -1j * p_kane * k
    h[1:, 1:] = -kinetic / mass_h * ((k @ k) * np.eye(3) - np.outer(k, k))
    return np.linalg.eigh(np.kron(h, np.eye(2))
                          + splitting / 3 * (l_sigma - p_projector))


def spinor_sum(k1, k2, c, splitting):
    (e1, u1), (e2, u2), (ef, uf), (eh, uh) = [
        spinor_bands(k, splitting) for k in (k1, k2, c['k_fast'], c['k_h'])]
    heavy = uh[:, 2:6] if splitting == 0 else uh[:, 4:6]
    u1, u2, uf = u1[:, 6:], u2[:, 6:], uf[:, 6:]
    d = c['v_d'] * np.einsum('ha,pb->hpab', heavy.conj().T @ u1, uf.conj().T @ u2)
    x_ = c['v_e'] * np.einsum('pa,hb->hpab', uf.conj().T @ u1, heavy.conj().T @ u2)
    total = np.sum(abs(d - x_)**2)
    separate = np.sum(abs(d)**2) + np.sum(abs(x_)**2)
    return total, total / separate, e1[7] + e2[7] - ef[7] - eh[5]


k_first = np.array([0.20, 0.30, 0.0])
k_second = {'A': np.array([0.10, 0.30, 0.0]), 'B': np.array([0.10, -0.30, 0.0])}
result = {name: collision(k_first, k2) for name, k2 in k_second.items()}
spin_orbit = {}
for name, c in result.items():
    total, factor, error = spinor_sum(k_first, k_second[name], c, 0.0)
    assert np.isclose(total, 2 * c['W'], rtol=1e-8)
    assert np.isclose(factor, interference(c), rtol=1e-8)
    assert abs(error) < 1e-9
    spin_orbit[name] = spinor_sum(k_first, k_second[name], c, split_off)
assert interference(result['A']) < 1 < interference(result['B'])

# ---------- Carrier statistics: degeneracy, screening, temperature ----------
density = density_cm3 * 1e-21                                  # nm^-3
k_grid = np.linspace(0, 5, 8001)


def carriers(t):
    kt = const.k * t / const.e

    def fill(mu, energy, copies):
        f = expit((mu - energy) / kt)
        scale = copies / np.pi**2
        return (scale * trapezoid(k_grid**2 * f, k_grid),
                scale * trapezoid(k_grid**2 * f * (1 - f), k_grid) / kt)

    e_e, e_h = e_cond(k_grid), kinetic / mass_h * k_grid**2
    mu_e = brentq(lambda m: fill(m, e_e, 1)[0] - density, gap - 1, gap + 1)
    mu_h = brentq(lambda m: fill(m, e_h, 2)[0] - density, -1, 1)
    lam2 = coul / eps_r * (fill(mu_e, e_e, 1)[1] + fill(mu_h, e_h, 2)[1])
    return kt, mu_e, mu_h, lam2


def occupation(name, t):
    kt, mu_e, mu_h, _ = carriers(t)
    c = result[name]
    f1 = expit((mu_e - e_cond(np.linalg.norm(k_first))) / kt)
    f2 = expit((mu_e - e_cond(np.linalg.norm(k_second[name]))) / kt)
    hole = expit((mu_h - c['e_hole']) / kt)
    fast = expit((mu_e - c['e_fast']) / kt)
    return f1 * f2 * hole * (1 - fast), hole, fast


kt, mu_e, mu_h, lam2 = carriers(temp)

# ---------- Output ----------
print(f"Site model: open spin channels of {channels.size}: {n_open}")
print(f"Site model: spin sum / W = {spin_sum / weight(D0, E0):.6f}")
print(f"Site model: evolved / first-order probability = {probability/first_order:.5f}")
print(f"Site model: distinct-pair sum / free sum of W = {distinct_sum/free_sum:.6f}")
wavelength = const.h * const.c / (gap * const.e) * 1e9
print(f"Gap = {gap:.2f} eV, wavelength = {wavelength:.0f} nm")
print(f"Masses (free-electron masses): electron {mass_e}, heavy hole {mass_h}")
print(f"Permittivity = {eps_r:.1f}, density = {density_cm3:.1e} cm^-3, T = {temp:.0f} K")
print(f"hbar^2/2m0 = {kinetic:.5f} eV nm^2, e^2/eps0 = {coul:.4f} eV nm")
print(f"Kane parameter P = {p_kane:.4f} eV nm")
print(f"k1 = ({k_first[0]:.2f}, {k_first[1]:.2f}) nm^-1, "
      f"kinetic energy {e_cond(np.linalg.norm(k_first)) - gap:.4f} eV")
for name, c in result.items():
    k2 = k_second[name]
    print(f"{name}: k2 = ({k2[0]:.2f}, {k2[1]:.2f}) nm^-1, "
          f"kinetic energy {e_cond(np.linalg.norm(k2)) - gap:.4f} eV")
    print(f"{name}: k2' = ({c['k_fast'][0]:.4f}, 0) nm^-1, "
          f"k1' = ({c['k_h'][0]:.4f}, {c['k_h'][1]:.4f}) nm^-1")
    print(f"{name}: hole energy {c['e_hole']:.4f} eV, "
          f"fast electron above band edge {c['e_fast'] - gap:.4f} eV")
    print(f"{name}: q direct {c['q_d']:.4f}, q exchange {c['q_e']:.4f} nm^-1")
    print(f"{name}: V direct {c['v_d']:.4f}, V exchange {c['v_e']:.4f} eV nm^3")
    print(f"{name}: overlaps direct {heavy_overlap(c['k_h'], k_first):.4f}, "
          f"{cond_overlap(c['k_fast'], k2):.4f}")
    print(f"{name}: overlaps exchange {heavy_overlap(c['k_h'], k2):.4f}, "
          f"{cond_overlap(c['k_fast'], k_first):.4f}")
    print(f"{name}: D = {c['D']:.5f}, E = {c['E']:.5f} eV nm^3")
    print(f"{name}: D^2 {c['D']**2:.6f}, E^2 {c['E']**2:.6f}, "
          f"(D-E)^2 {(c['D'] - c['E'])**2:.6f} eV^2 nm^6")
    print(f"{name}: W = {c['W']:.6f} eV^2 nm^6, F = {interference(c):.4f}, "
          f"parallel-spin share {100 * (c['D'] - c['E'])**2 / c['W']:.2f} %")
print(f"W(B)/W(A) = {result['B']['W'] / result['A']['W']:.3f}")
print(f"Neglected: spin-orbit splitting tried = {split_off:.2f} eV")
for name, (total, factor, error) in spin_orbit.items():
    c = result[name]
    print(f"{name}: spin-orbit, heavy doublet: sum/(2W) {total / (2*c['W']):.3f}, "
          f"F {factor:.3f}, energy mismatch {error:.3f} eV")
print(f"Static screening wave number = {np.sqrt(lam2):.4f} nm^-1")
reciprocal = 2 * np.pi * np.sqrt(3) / lattice
print(f"Lattice constant {lattice:.2f} nm, shortest G = {reciprocal:.2f} nm^-1")
for name, c in result.items():
    k2 = k_second[name]
    screened = collision(k_first, k2, lam2=lam2)
    other = collision(k_first, k2, m_hole=mass_h_alt)
    print(f"{name}: screened W ratio {screened['W'] / c['W']:.3f}, "
          f"F {interference(screened):.4f}")
    print(f"{name}: hole mass {mass_h_alt:.2f}: W ratio {other['W'] / c['W']:.3f}, "
          f"F {interference(other):.4f}")
    bound = coul / (reciprocal - c['q_d'])**2 / abs(c['D'])
    print(f"{name}: bound per G on term/|D|: {bound / eps_r:.3f} screened, "
          f"{bound:.3f} bare")
    cool, hole, fast = occupation(name, temp)
    hot = occupation(name, temp_hot)[0]
    print(f"{name}: hole occupation {hole:.2e}, fast-state occupation {fast:.1e}, "
          f"weight {temp_hot:.0f} K/{temp:.0f} K {hot / cool:.3f}")
print(f"Electron level above band edge = {mu_e - gap:.4f} eV, kT = {kt:.5f} eV")
print(f"Hole level relative to valence edge (into band positive) = {mu_h:.4f} eV")
print("all assertions hold")
```

It prints:

```
Site model: open spin channels of 16: 6
Site model: spin sum / W = 2.000000
Site model: evolved / first-order probability = 1.00000
Site model: distinct-pair sum / free sum of W = 1.000000
Gap = 0.80 eV, wavelength = 1550 nm
Masses (free-electron masses): electron 0.045, heavy hole 0.45
Permittivity = 12.0, density = 2.0e+18 cm^-3, T = 300 K
hbar^2/2m0 = 0.03810 eV nm^2, e^2/eps0 = 18.0951 eV nm
Kane parameter P = 0.8230 eV nm
k1 = (0.20, 0.30) nm^-1, kinetic energy 0.0980 eV
A: k2 = (0.10, 0.30) nm^-1, kinetic energy 0.0772 eV
A: k2' = (1.9161, 0) nm^-1, k1' = (-1.6161, 0.6000) nm^-1
A: hole energy 0.2516 eV, fast electron above band edge 1.2269 eV
A: q direct 1.8407, q exchange 1.7421 nm^-1
A: V direct 0.4451, V exchange 0.4969 eV nm^3
A: overlaps direct 0.3053, 0.8119
A: overlaps exchange 0.2843, 0.8563
A: D = 0.11032, E = 0.12094 eV nm^3
A: D^2 0.012170, E^2 0.014627, (D-E)^2 0.000113 eV^2 nm^6
A: W = 0.026911 eV^2 nm^6, F = 0.5021, parallel-spin share 0.42 %
B: k2 = (0.10, -0.30) nm^-1, kinetic energy 0.0772 eV
B: k2' = (1.8584, 0) nm^-1, k1' = (-1.5584, 0.0000) nm^-1
B: hole energy 0.2056 eV, fast electron above band edge 1.1809 eV
B: q direct 1.7838, q exchange 1.6853 nm^-1
B: V direct 0.4739, V exchange 0.5309 eV nm^3
B: overlaps direct 0.2610, 0.8138
B: overlaps exchange -0.2698, 0.8579
B: D = 0.10068, E = -0.12291 eV nm^3
B: D^2 0.010136, E^2 0.015106, (D-E)^2 0.049991 eV^2 nm^6
B: W = 0.075234 eV^2 nm^6, F = 1.4902, parallel-spin share 66.45 %
W(B)/W(A) = 2.796
Neglected: spin-orbit splitting tried = 0.35 eV
A: spin-orbit, heavy doublet: sum/(2W) 0.522, F 0.502, energy mismatch 0.024 eV
B: spin-orbit, heavy doublet: sum/(2W) 0.522, F 1.490, energy mismatch 0.023 eV
Static screening wave number = 0.3925 nm^-1
Lattice constant 0.59 nm, shortest G = 18.45 nm^-1
A: screened W ratio 0.909, F 0.5019
A: hole mass 0.60: W ratio 1.285, F 0.5021
A: bound per G on term/|D|: 0.050 screened, 0.595 bare
A: hole occupation 8.21e-06, fast-state occupation 1.4e-19, weight 350 K/300 K 2.763
B: screened W ratio 0.904, F 1.4907
B: hole mass 0.60: W ratio 1.229, F 1.4897
B: bound per G on term/|D|: 0.054 screened, 0.647 bare
B: hole occupation 4.86e-05, fast-state occupation 8.4e-19, weight 350 K/300 K 2.143
Electron level above band edge = 0.1048 eV, kT = 0.02585 eV
Hole level relative to valence edge (into band positive) = -0.0511 eV
all assertions hold
```
